# The disc of least confusion for third-order spherical aberration: a program that tests the result

```python
"""Disc of least confusion for third-order spherical aberration.

Result under test: if a ray converging at angle a crosses the axis a distance
Cs*a^2 before the paraxial focus (0 <= a <= alpha), the smallest blur disc has
radius Cs*alpha^3/4 and lies 3/4 of the way from paraxial to marginal focus.
Symbols: Cs spherical aberration coefficient, alpha marginal half-angle,
t = (distance from paraxial focus towards lens) / (Cs*alpha^2), x = a/alpha.
For traced rays t is instead the fraction of the traced distance from paraxial
to marginal focus.
The law is tested by brute-force search and by tracing electrons through a
magnetic lens. Lengths in the tracing are in mm, magnetic fields in tesla.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar
from scipy.special import j0

# ---------- pure cubic aberration, brute force in scaled units ----------
x = np.linspace(0.0, 1.0, 2001)
t_grid = np.linspace(-1.0, 4.0, 2001)
blur = np.array([np.max(np.abs(t * x - x**3)) for t in t_grid])
best = np.argmin(blur)
assert abs(t_grid[best] - 0.75) < 0.003
assert abs(blur[best] - 0.25) < 1e-6
caustic = 2 * (np.clip(t_grid, 0, None) / 3) ** 1.5
branches = np.where(t_grid <= 0.75, 1 - t_grid,
                    np.where(t_grid <= 3, caustic, t_grid - 1))
assert np.max(np.abs(blur - branches)) < 2e-6   # finite grid in x


def rms_radius(t):
    """Rms ray radius / (Cs alpha^3), aperture filled uniformly."""
    return np.sqrt(quad(lambda s: 2 * s * (t * s - s**3) ** 2, 0, 1)[0])


rms_best = minimize_scalar(rms_radius, bounds=(0, 2), method="bounded",
                           options={"xatol": 1e-8})
assert abs(rms_best.x - 2 / 3) < 1e-5
assert abs(rms_best.fun - 1 / 6) < 1e-8

# ---------- electron and lens ----------
energy_eV = 100e3
peak_field = 0.072      # T
width = 20.0            # mm, axial field = peak_field*exp(-(z/width)^2)
alpha_target = 6e-3     # rad
rest_eV = const.m_e * const.c**2 / const.e


def momentum_eV(kinetic):
    """Momentum times c, in eV."""
    return np.sqrt(kinetic**2 + 2 * kinetic * rest_eV)


def field(px, py, z):
    """Field off the axis, as a power series in the distance from the axis."""
    u = z / width
    b = peak_field * np.exp(-u * u)
    d1 = -b * 2 * u / width
    d2 = b * (4 * u**2 - 2) / width**2
    d3 = -b * (8 * u**3 - 12 * u) / width**3
    d4 = b * (16 * u**4 - 48 * u**2 + 12) / width**4
    d5 = -b * (32 * u**5 - 160 * u**3 + 120 * u) / width**5
    r2 = px**2 + py**2
    radial = -d1 / 2 + r2 * d3 / 16 - r2**2 * d5 / 384
    return radial * px, radial * py, b - r2 * d2 / 4 + r2**2 * d4 / 64


# The field must be free of divergence and curl.
point, step = np.array([2.0, 1.0, 7.0]), 0.01
jac = np.array([(np.array(field(*(point + step * e)))
                 - np.array(field(*(point - step * e)))) / (2 * step)
                for e in np.eye(3)])            # jac[i, j] = dB_j/dx_i
field_scale = peak_field / width
assert abs(np.trace(jac)) < 1e-5 * field_scale
assert np.max(np.abs(jac - jac.T)) < 1e-5 * field_scale


def trace(heights, kinetic, z_end):
    """Lorentz-force trajectories of rays that enter parallel to the axis."""
    heights = np.atleast_1d(np.asarray(heights, float))
    n = len(heights)
    rigidity = momentum_eV(kinetic) / const.c * 1e3      # T mm

    def rhs(z, s):
        px, py, tx, ty = s.reshape(4, n)
        tz = np.sqrt(1 - tx**2 - ty**2)
        bx, by, bz = field(px, py, z)
        return np.concatenate([tx / tz, ty / tz,
                               -(ty * bz - tz * by) / (rigidity * tz),
                               -(tz * bx - tx * bz) / (rigidity * tz)])

    start = np.concatenate([heights, np.zeros(3 * n)])
    sol = solve_ivp(rhs, (-5 * width, z_end), start, method="DOP853",
                    rtol=1e-12, atol=1e-15)
    assert sol.success
    px, py, tx, ty = sol.y[:, -1].reshape(4, n)
    tz = np.sqrt(1 - tx**2 - ty**2)
    return px, py, tx / tz, ty / tz


def crossing(ray):
    """Axial distance from the end plane to the axis crossing."""
    px, py, sx, sy = ray
    return -(px * sx + py * sy) / (sx**2 + sy**2)


def weak_focus(kinetic):
    """Plane where a ray close to the axis crosses it."""
    z = 40.0
    for _ in range(6):
        z += crossing(trace([0.04], kinetic, z))[0]
    return z


z_ref = weak_focus(energy_eV)
weak = trace([0.04, 0.08], energy_eV, z_ref)
weak_slope = np.hypot(weak[2], weak[3])
weak_cross = crossing(weak)
Cs = (weak_cross[0] - weak_cross[1]) / (weak_slope[1]**2 - weak_slope[0]**2)
paraxial = weak_cross[0] + Cs * weak_slope[0]**2         # relative to z_ref
focal_length = 0.04 / weak_slope[0]
assert Cs > 0


def least_disc(angle):
    """Search the traced bundle for its smallest disc."""
    rays = trace(angle * focal_length * np.arange(1, 61) / 60,
                 energy_eV, z_ref)
    marginal_angle = np.arctan(np.hypot(rays[2][-1], rays[3][-1]))
    shift = paraxial - crossing(rays)[-1]

    def radius(t):
        dz = paraxial - t * shift
        return np.max(np.hypot(rays[0] + rays[2] * dz,
                               rays[1] + rays[3] * dz))

    found = minimize_scalar(radius, bounds=(-0.5, 2), method="bounded",
                            options={"xatol": 1e-8})
    return marginal_angle, shift, found.x, found.fun, radius


alpha, shift, t_traced, r_traced, radius_at = least_disc(alpha_target)
r_formula = Cs * alpha**3 / 4
deviation = r_traced / r_formula - 1
# Tolerances leave room for fifth-order aberration, of relative order alpha^2
# times a coefficient ratio, which is about 6 for the radius in this lens.
assert abs(shift / (Cs * alpha**2) - 1) < 5e-3
assert abs(t_traced - 0.75) < 5e-3
assert abs(deviation) < 5e-3
alpha_big, _, t_big, r_big, _ = least_disc(10 * alpha_target)
deviation_big = r_big / (Cs * alpha_big**3 / 4) - 1
assert abs(deviation_big) > abs(deviation)

# ---------- effects left out of the geometric disc ----------
nm = 1e6                                    # nm per mm
pc = momentum_eV(energy_eV)
beta = pc / (energy_eV + rest_eV)
wavelength = const.h * const.c / (pc * const.e) * 1e9    # nm
disc = r_formula * nm

spread_eV = 0.7
focus_per_eV = (weak_focus(energy_eV + 50) - weak_focus(energy_eV - 50)) / 100
chromatic = alpha * focus_per_eV * nm * spread_eV / 2

current = 1e-9                              # A
reduced_brightness = 5e7                    # A/(m^2 sr V)
brightness = (reduced_brightness * energy_eV
              * (1 + energy_eV / (2 * rest_eV)))
source = np.sqrt(current / (brightness * np.pi**2 * alpha**2)) * 1e9

# Wave optics: share of the current inside a given radius.
k = 2 * np.pi / wavelength
n_a, n_r = 1500, 1500
a = (np.arange(n_a) + 0.5) * alpha / n_a
path = Cs * nm * (a**4 / 4 - 0.75 * alpha**2 * a**2 / 2)
pupil = np.exp(1j * k * path) * a * alpha / n_a
dr = 5 * disc / n_r
r = (np.arange(n_r) + 0.5) * dr
amplitude = k * (j0(k * np.outer(r, a)) @ pupil)
share = np.cumsum(np.abs(amplitude)**2 * r) * dr * 2 / alpha**2
share_disc, share_wide = share[n_r // 5 - 1], share[-1]
assert 0.98 < share_wide < 1.001            # current is conserved
path_range = (path.max() - path.min()) / wavelength

# Coulomb push: largest force at axial separation s, kept up from lens to focus.
spacing = beta * const.c * const.e / current * 1e3       # mm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
flight = (z_ref + paraxial) * nm
close = flight * np.sqrt(coulomb / (2 * pc * beta * 1.0))   # nm, 1 nm push
pushed = 2 * close / (spacing * nm)

# ---------- output ----------
print(f"scaled search: best plane t = {t_grid[best]:.4f}")
print(f"scaled search: least radius = {blur[best]:.5f} Cs alpha^3")
print(f"scaled search: least rms at t = {rms_best.x:.4f}")
print(f"scaled search: least rms radius = {rms_best.fun:.5f} Cs alpha^3")
print(f"beam energy = {energy_eV / 1e3:.0f} keV")
print(f"peak axial field = {peak_field * 1e3:.0f} mT")
print(f"field width parameter = {width:.0f} mm")
print(f"paraxial focus from lens centre = {z_ref + paraxial:.3f} mm")
print(f"focal length = {focal_length:.3f} mm")
print(f"Cs from two weak rays = {Cs:.3f} mm")
print(f"weak-ray angles = {weak_slope[0]*1e3:.3f}, {weak_slope[1]*1e3:.3f} mrad")
print(f"marginal angle alpha = {alpha * 1e3:.4f} mrad")
print(f"Cs alpha^2 = {Cs * alpha**2 * 1e3:.4f} um")
print(f"traced paraxial-marginal distance = {shift * 1e3:.4f} um")
print(f"3/4 Cs alpha^2 = {0.75 * Cs * alpha**2 * 1e3:.4f} um")
print(f"Cs alpha^3 = {Cs * alpha**3 * nm:.3f} nm")
print(f"formula least radius = {disc:.4f} nm")
print(f"formula least diameter = {2 * disc:.3f} nm")
print(f"traced least radius = {r_traced * nm:.4f} nm")
print(f"traced position of least disc t = {t_traced:.5f}")
for t in (0.0, 0.5, 2 / 3, 1.0):
    print(f"traced blur radius at t = {t:.3f}: {radius_at(t) * nm:.3f} nm")
print(f"rms radius at t = 2/3: {rms_radius(2/3) * 4 * disc:.3f} nm")
print(f"rms radius at t = 3/4: {rms_radius(0.75) * 4 * disc:.3f} nm")
print(f"excess of traced radius over formula = {deviation * 100:.3f} %")
print(f"larger test angle = {alpha_big * 1e3:.2f} mrad")
print(f"higher-order change there = {deviation_big * 100:.2f} %")
print(f"position t there = {t_big:.4f}")
print(f"energy spread, full = {spread_eV:.1f} eV")
print(f"focus shift per eV = {focus_per_eV * nm:.1f} nm/eV")
print(f"chromatic blur radius = {chromatic:.3f} nm")
print(f"beam current = {current * 1e9:.1f} nA")
print(f"reduced brightness = {reduced_brightness:.1e} A/(m^2 sr V)")
print(f"source image radius = {source:.3f} nm")
print(f"electron wavelength = {wavelength * 1e3:.4f} pm")
print(f"path-error range at t = 3/4: {path_range:.2f} wavelengths")
print(f"wave-optical current inside disc = {share_disc * 100:.1f} %")
print(f"same inside 5 disc radii = {share_wide * 100:.1f} %")
print(f"mean electron spacing = {spacing:.2f} mm")
print(f"separation for a 1 nm Coulomb push = {close / 1e3:.1f} um")
print(f"share of electrons pushed over 1 nm, at most = {pushed * 100:.2f} %")
print("tests ok")
```

Output:

```
scaled search: best plane t = 0.7500
scaled search: least radius = 0.25000 Cs alpha^3
scaled search: least rms at t = 0.6667
scaled search: least rms radius = 0.16667 Cs alpha^3
beam energy = 100 keV
peak axial field = 72 mT
field width parameter = 20 mm
paraxial focus from lens centre = 43.260 mm
focal length = 44.665 mm
Cs from two weak rays = 138.851 mm
weak-ray angles = 0.896, 1.791 mrad
marginal angle alpha = 6.0006 mrad
Cs alpha^2 = 4.9996 um
traced paraxial-marginal distance = 4.9988 um
3/4 Cs alpha^2 = 3.7497 um
Cs alpha^3 = 30.001 nm
formula least radius = 7.5001 nm
formula least diameter = 15.000 nm
traced least radius = 7.4986 nm
traced position of least disc t = 0.75001
traced blur radius at t = 0.000: 29.996 nm
traced blur radius at t = 0.500: 14.998 nm
traced blur radius at t = 0.667: 9.999 nm
traced blur radius at t = 1.000: 11.543 nm
rms radius at t = 2/3: 5.000 nm
rms radius at t = 3/4: 5.303 nm
excess of traced radius over formula = -0.020 %
larger test angle = 60.60 mrad
higher-order change there = -2.22 %
position t there = 0.7513
energy spread, full = 0.7 eV
focus shift per eV = 428.0 nm/eV
chromatic blur radius = 0.899 nm
beam current = 1.0 nA
reduced brightness = 5.0e+07 A/(m^2 sr V)
source image radius = 0.716 nm
electron wavelength = 3.7014 pm
path-error range at t = 3/4: 6.84 wavelengths
wave-optical current inside disc = 92.4 %
same inside 5 disc radii = 99.8 %
mean electron spacing = 26.33 mm
separation for a 1 nm Coulomb push = 85.7 um
share of electrons pushed over 1 nm, at most = 0.65 %
tests ok
```
